# Ground-State Energy Rise of a Donor Far from a Hard Wall, part 2

An electron is bound to a singly charged donor in a semiconductor, at a distance $D$ from a flat, infinite surface it cannot cross. How much does the surface raise the ground-state energy when $D$ is several times the size of the bound state?

The model has one isotropic mass $m$ and a uniform permittivity $\epsilon$, without image charges or applied field. Lengths are in $a^*=4\pi\epsilon\hbar^2/(me^2)$ and energies in $\mathrm{Ry}^*=\hbar^2/(2ma^{*2})$, so $H=-\nabla^2-2/r$. The donor is at the origin, the wall is $z=d$ with $d=D/a^*$, and the electron lives in $z<d$. The distance from the $z$ axis is $\rho$, and $r'$ is the distance from the mirror point $(0,0,2d)$.

The free ground state $\phi=e^{-r}/\sqrt\pi$ has energy $-1$. The true state $\psi=\phi F$ vanishes on the wall and has energy $-1+\Delta E$. With $\partial_n=\partial_z$ on the wall,
$$\Delta E\int\phi\psi\,dV=-\oint_{z=d}\phi\,\partial_n\psi\,dS .\tag{1}$$
$$\Delta E=\min_{F=0\ \text{on wall}}\frac{\int\phi^2|\nabla F|^2dV}{\int\phi^2F^2dV}.\tag{2}$$
For $\psi$ normalized to one and set to zero behind the wall, with $c=\int\phi\psi\,dV$,
$$\Delta E=\langle\psi|H+1|\psi\rangle\ge\tfrac34(1-c^2),\qquad 1-c^2\le\tfrac43\Delta E.\tag{4}$$

Scaling instead to $\int\phi\psi\,dV=1$ and writing $\psi=\phi-\chi$, where the reflected wave $\chi$ equals $\phi$ on the wall, an asymptotic construction gave, near the foot of the normal from the donor,
$$\partial_n\psi=\partial_z\phi-\partial_z\chi=-\left(\frac{2d}{r}-\frac1{d^2}\right)\phi .\tag{6}$$
$$\boxed{\Delta E=2d\,e^{-2d}\left[1-\frac1{2d^2}+O(d^{-3})\right]\mathrm{Ry}^*.}\tag{7}$$
The rise comes from a patch of the wall around that foot, with mean $\rho^2$ equal to $d$ to leading order. A trial function gave the upper bound
$$\Delta E\le2d\,e^{-2d}\left[1-\frac1{4d^2}+O(d^{-3})\right].\tag{8}$$

Part (f) now asks for a lower bound: use the radial part of the gradient to prove the leading term from below.

**Solution.** Consider a ray from the donor at angle $\theta$ to the normal, with $\mu=\cos\theta>0$. It meets the wall at $R=d/\mu$, where $F=0$. For a starting radius $r_0$ between 1 and 2, the Cauchy–Schwarz inequality gives
$$F(r_0,\Omega)^2=\left(\int_{r_0}^R\partial_rF\,dr\right)^2\le\int_{r_0}^Rr^2\phi^2(\partial_rF)^2dr\int_{r_0}^R\frac{dr}{r^2\phi^2}.$$
Define
$$w(\Omega)=\left[\int_1^R\frac{dr}{r^2\phi^2}\right]^{-1}=\left[\pi\int_1^R\frac{e^{2r}}{r^2}dr\right]^{-1}.$$
Starting the last integral at 1 instead of $r_0$ can only enlarge it, so the radial cost is at least $wF(r_0,\Omega)^2$. Discard the transverse gradient and the backward rays, which only lowers the energy. Then average over $r_0$:
$$\Delta E\ge\int d\Omega\,w(\Omega)\int_1^2F(r,\Omega)^2dr.\tag{9}$$

Next, $F$ must be shown to be close to one in this shell. With $F$ set to zero behind the wall,
$$\int\phi^2(F-c)^2dV=1-2c^2+c^2=1-c^2\le\tfrac43\Delta E.$$
In the shell $r^2\phi^2\ge e^{-4}/\pi$, so
$$\int d\Omega\int_1^2(F-c)^2dr\le\tfrac43\pi e^4\Delta E.$$
Since $F^2\ge c^2-2c|F-c|$, replacing $F^2$ by $c^2$ in (9) costs at most
$$2c\left(\int w^2d\Omega\right)^{1/2}\left(\tfrac43\pi e^4\Delta E\right)^{1/2}.$$

Integration by parts gives, for large $R$,
$$w=\frac{2R^2}{\pi}e^{-2R}\left[1-\frac1R+O(R^{-2})\right].$$
The solid angle is $2\pi\,d\mu$, and $\mu=d/R$ gives $|d\mu|=d\,dR/R^2$. Therefore
$$\int w\,d\Omega=4d\int_d^\infty e^{-2R}\left[1-\frac1R+\dots\right]dR
=2de^{-2d}\left[1-\frac1d+O(d^{-2})\right].$$
In the same way $\int w^2d\Omega$ is of order $d^3e^{-4d}$. The upper bound makes $(\Delta E)^{1/2}$ at most of order $d^{1/2}e^{-d}$. The cost of replacing $F^2$ is thus of order $d^2e^{-3d}$, smaller than the main term by a factor of order $de^{-d}$. Since $c^2\to1$ exponentially,
$$\Delta E\ge2d\,e^{-2d}\left[1-\frac1d+O(d^{-2})\right].\tag{10}$$
Together with (8) this proves the leading term. The coefficient $-1/(2d^2)$ lies inside the bracket but is not fixed by it; it rests on the asymptotic construction of the reflected wave.

### (g) How large must the distance be?

**Question.** Solve the half-space problem numerically by a separate route, and state where the asymptotic formula is useful.

**Solution.** Use coordinates $\xi\ge1$ and $0\le\eta\le1$ with
$$r=d(\xi-\eta),\qquad r'=d(\xi+\eta),\qquad d-z=d\xi\eta .$$
The wall is $\eta=0$. The distance from the axis is $\rho=d\sqrt{(\xi^2-1)(1-\eta^2)}$. Differentiating $\rho$ and $d-z$ shows that the coordinates are orthogonal, with squared scale factors
$$h_\xi^2=d^2\frac{\xi^2-\eta^2}{\xi^2-1},\qquad h_\eta^2=d^2\frac{\xi^2-\eta^2}{1-\eta^2}.$$
The volume element is $2\pi\rho h_\xi h_\eta\,d\xi d\eta=2\pi d^3(\xi^2-\eta^2)d\xi d\eta$, and the ratio to be minimized becomes
$$\Delta E=\min\frac{\int\phi^2[(\xi^2-1)F_\xi^2+(1-\eta^2)F_\eta^2]\,d\xi d\eta}{d^2\int\phi^2F^2(\xi^2-\eta^2)\,d\xi d\eta}.$$
Expand $\psi=\phi F$ in $\eta e^{-d(\xi-1)}$ times polynomials, 12 in $\xi$ and 24 in $\eta$. The minimum is then a matrix eigenvalue. The numerator is a sum of squares, so a very small rise is not lost in a subtraction.

In the table, "ratio" is the numerical rise divided by $2de^{-2d}$. The slope ratio is $\partial_n\psi/\partial_n\phi$ at the foot of the normal, with $\int\phi\psi\,dV=1$.

| $d$ | rise ($\mathrm{Ry}^*$) | ratio | slope ratio |
|---:|---:|---:|---:|
| 3 | $1.464\times10^{-2}$ | 0.9845 | 1.961 |
| 5 | $4.448\times10^{-4}$ | 0.9798 | 1.959 |
| 7 | $1.152\times10^{-5}$ | 0.9892 | 1.979 |
| 10 | $4.101\times10^{-8}$ | 0.9949 | 1.990 |
| 14 | $1.931\times10^{-11}$ | 0.9974 | 1.995 |

At $d=10$ the predicted ratio is $1-1/200=0.9950$, and equation (6) predicts a slope ratio of $2-1/100=1.990$. Both agree with the table. Let $C(d)=(1-\text{ratio})d^2$. With more digits than the table shows, $C$ is 0.527, 0.514 and 0.507 at $d=7$, 10 and 14. The excess over $\frac12$ falls roughly as $1.3/d^2$ rather than as $1/d$. The combination $[4C(14)-C(7)]/3$ removes such a term and gives 0.500, the predicted $\frac12$.

At $d=3$ the leading term is about 1.6% above the numerical value, while the corrected formula gives a ratio of 0.944 and is about 4% too low. The correction is therefore no improvement at this distance. From $d=5$ upward it is one at all the tabulated points.

The formula cannot be continued to a donor at the wall. For $d=0$, a state that vanishes on the plane can be extended as an odd function of $z$ to the full free atom. Its lowest energy is that of the $2p$ state, $-\frac14$, so the rise is $\frac34$. The leading formula instead reaches its maximum $e^{-1}\simeq0.37$ at $d=\frac12$ and then falls to zero. The true rise cannot fall as the wall approaches, because the set of allowed trial functions shrinks.

### (h) A wall that leaks

**Question.** A finite barrier lets the electron penetrate a short distance. How does this alter the rise?

**Solution.** Replace $\psi=0$ by $\psi=-\ell\,\partial_n\psi$, where $\ell$ is a length smaller than one in units of $a^*$. Near the foot of the normal write $\psi=\phi-\mathcal R\chi$, with $\chi=\phi$ on the wall. There $\partial_n\phi=-\phi$ and $\partial_n\chi=+\phi$ to leading order. The boundary condition gives
$$1-\mathcal R=\ell(1+\mathcal R),\qquad \mathcal R=\frac{1-\ell}{1+\ell}.$$
The surface term must now keep $\psi\,\partial_n\phi$, because $\psi$ no longer vanishes:
$$\psi\,\partial_n\phi-\phi\,\partial_n\psi=[-(1-\mathcal R)+(1+\mathcal R)]\phi^2=2\mathcal R\phi^2.$$
For the hard wall this was $2\phi^2$. To leading order at large $d$ and fixed $\ell$, the rise is thus multiplied by $\mathcal R$. At a given $d$ the rule fails as $\ell$ approaches one, because $\mathcal R$ then vanishes and the neglected corrections take over.

At $d=8$ and $\ell=0.1$ the formula gives 0.818, while the numerical factor is 0.829. The difference comes mainly from oblique parts of the patch. There the normal slopes carry the factor $\mu=d/r$, so $\ell$ is replaced by $\ell\mu$. With $\langle1-\mu\rangle\simeq\langle\rho^2\rangle/(2d^2)=1/(2d)$, the factor grows by $2\ell/[(1+\ell)^2\,2d]\simeq0.010$, which accounts for the difference.

For a thick barrier, let $\kappa$ be the decay rate inside it and $m_b$ the mass there. Continuity of $\psi$ and of its normal slope divided by the mass gives $\ell=m_b/(m\kappa)$, a length to be divided by $a^*$.

### (i) A donor below a gate insulator

**Question.** Estimate the wall contribution for a shallow donor in silicon, 8 nm below an HfO2 gate insulator.

**Solution.** Take rough, rounded parameters: $m=0.30\,m_0$ and a relative permittivity of 11.7 for silicon. The single mass replaces silicon's anisotropic mass and is a model choice. Scaling the hydrogen values gives
$$a^*=0.0529\ \text{nm}\times\frac{11.7}{0.30}=2.06\ \text{nm},\qquad
\mathrm{Ry}^*=13606\ \text{meV}\times\frac{0.30}{11.7^2}=29.8\ \text{meV}.$$
Hence $d=8.0/2.064=3.876$, and
$$2de^{-2d}=7.752\,e^{-7.752}=3.33\times10^{-3},\qquad \Delta E\simeq0.099\ \text{meV}.$$
The correction factor $1-1/(2d^2)=0.967$ lowers this to 0.096 meV. The numerical solution of the same hard-wall model gives 0.097 meV.

With all other settings fixed, the numerical rise is 0.511 meV at 6 nm, 0.0175 meV at 10 nm and 0.0030 meV at 12 nm. The logarithmic slope of the leading formula is $1/D-2/a^*$, or $-0.84$ per nm at 8 nm. A change of 1 nm in depth thus changes the rise by a factor of about 2.3.

### (j) What the model leaves out

**Question.** Which neglected effects compete with the rise of 0.097 meV?

**Solution.** Each effect below is added separately, with the depth held at 8 nm.

*Image charges.* The image strength is $q=(\epsilon_s-\epsilon_i)/(\epsilon_s+\epsilon_i)$ for semiconductor and insulator permittivities $\epsilon_s$ and $\epsilon_i$. At distance $s=d-z$ from the wall, the electron gains the energy $q/(2s)-2q/r'$ from its own image and that of the donor. For the electron near the donor this is about $-q/(2d)$. For an HfO2 layer taken as infinitely thick, with a rough permittivity of 20, $q=-0.262$, and the computed electron level rises by 0.92 meV, nearly ten times the hard-wall effect. The total energy of the neutral donor also includes the donor's self-energy $q/(2d)$. The terms of order $1/d$ then cancel, leaving $-0.083$ meV.

A thick SiO2 layer in place of HfO2, with permittivity 3.9, has $q=+0.500$. The two shifts become $-1.77$ and $+0.15$ meV.

A real gate insulator is often only a few nanometres thick, with a metal gate behind it. For 3 nm of HfO2 and an ideal metal, the effective image strength at the donor is about $-0.82$. The estimate $-q/(2d)$ for the electron level then gives about 3.2 meV instead of 1.0 meV, so the HfO2 values above do not describe a thin gate stack.

*Penetration.* For a barrier of 1.5 eV and an insulator mass of $0.2\,m_0$, both rough, the decay length is 0.353 nm and $\ell a^*=0.235$ nm. The numerical rise drops to 0.079 meV, a reduction of 18%.

*Electric field.* A field of 0.01 MV/cm that pushes the electron toward the wall lowers the energy by 0.065 meV, with the field's potential set to zero at the donor. Even this field largely offsets the wall rise.

*Mass and binding.* The tail depends on the mass along the normal. Keep the binding energy at 29.8 meV and change only the factor $e^{-2\kappa D}$, where $\kappa$ is now the decay rate in silicon. A normal mass of $0.19\,m_0$ multiplies it by 4.9, and one of $0.92\,m_0$ by 0.003. Common donors in silicon are bound more deeply than this model gives. A binding energy of roughly 45 meV, with the mass kept at $0.30\,m_0$, multiplies the factor by 0.17. These numbers omit changes in the prefactor.

*Temperature.* Thermal energy does not itself shift the level, but it sets a scale for comparison. At 4.2 K it is 0.36 meV, larger than the rise. At 300 K it is 25.9 meV, comparable with the whole binding energy, so the example belongs to cryogenic operation.

Beside a real device, the depth of 8 nm, the permittivities and the barrier height are plausible rough values, but the single mass is a severe simplification. Silicon has six valleys with light and heavy directions, and the donor core mixes them. At a (001) surface, a state built only from the two valleys with the heavy mass along the normal would have a much smaller rise. The exponential alone gives the factor 0.003, but the prefactor offsets part of it. A numerical hard-wall solution at 8 nm, with masses of $0.19\,m_0$ along the surface and $0.92\,m_0$ along the normal, gives 0.0014 meV, about one seventieth of the one-mass value. In a ground state that mixes all six valleys the light-mass tails dominate, and the net change is not determined here. A thin oxide between silicon and HfO2 also changes the image charges by an amount not computed here. The value of 0.1 meV therefore isolates one mechanism in a one-mass model and is not a prediction of a measured donor level. The rise may be read as the dominant shift only where the image, field and penetration terms have been shown to be smaller.

## Computed values

```
Half-space ground state, effective Rydberg units
d [a*] | rise [Ry*] | rise/(2d e^-2d) | slope ratio | lower | upper
  3.0 | 1.46424e-02 | 0.98453 | 1.9607 | 0.6683 | 1.01098
  5.0 | 4.44843e-04 | 0.97983 | 1.9594 | 0.7872 | 0.98894
  7.0 | 1.15162e-05 | 0.98925 | 1.9785 | 0.8529 | 0.99391
 10.0 | 4.10113e-08 | 0.99486 | 1.9897 | 0.8988 | 0.99718
 14.0 | 1.93103e-11 | 0.99742 | 1.9948 | 0.9282 | 0.99862
(lower, upper: bounds divided by 2d e^-2d; lower up to exp. small)
Coefficient of -1/d^2, extrapolated from d=7,14: 0.486
Leaky wall, d=8, l=0.1: factor 0.8287, law 0.8182
Example: donor in Si under HfO2 (rough typical parameters)
Mass 0.30 m0, permittivity Si 11.7, HfO2 20.0, SiO2 3.9
a* = 2.064 nm, Ry* = 29.82 meV
Depth 8.0 nm, d = 3.876 a*
depth [nm] | leading [meV] | with 1/d^2 [meV] | numerical [meV]
  6.0 | 0.51732 | 0.48672 | 0.51090
  8.0 | 0.09930 | 0.09600 | 0.09679
 10.0 | 0.01787 | 0.01749 | 0.01749
 12.0 | 0.00309 | 0.00304 | 0.00304
Basis shift 8x16 -> 12x24: 1.3e-17 meV
Neglected effects at 8.0 nm (wall rise 0.0968 meV):
 Image charges, HfO2: strength -0.262, electron level +0.924 meV, neutral donor -0.083 meV
 Image charges, thick SiO2: strength +0.500, electron level -1.769 meV, neutral donor +0.154 meV
 Barrier 1.5 eV, oxide mass 0.2 m0: decay length 0.353 nm, leak length 0.235 nm
  rise with leaky wall 0.0793 meV, factor 0.819
 Field 0.01 MV/cm toward the wall: -0.065 meV
 Change of the tail factor exp(-2 kappa depth) alone:
  normal mass 0.19 m0: factor 4.87e+00
  normal mass 0.92 m0: factor 2.96e-03
  binding 45 meV, mass 0.30 m0: factor 1.70e-01
 Thermal energy at 4.2 K: 0.362 meV
 Thermal energy at 300.0 K: 25.852 meV
```
